# Longitudinal and transverse diffusion of hot electrons with energy-dependent mobility: test program

```python
"""
Hot-electron diffusion along (D_L) and across (D_T) a field.
Result under test, with <..> an average over the steady distribution f0:
    D_L = <D (1-lam)^2> + <A kT lam^2>/F^2,      D_T = <D>
    lam = F Q/(g B f0),  Q(eps) = integral_0^eps (u - v) g f0,  B = D F^2 + A kT
eps: energy, g ~ sqrt(eps): density of states, D = 2 eps tau/(3 m),
A: energy friction coefficient, F: force, u = F (g D)'/g: mean rate of
advance of electrons that start at energy eps with random directions,
v = <u>: drift velocity, lam: share of a forward step that is later lost.
Scaled units: energy kT, time tau0, length tau0*sqrt(2kT/m_t);
tau = tau0 (eps/kT)^(-s), with s = 1/2 for acoustic phonons.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eig


def kinetic_solution(s, b, force, r_max, points=6001):
    """Steady state and diffusion formula on a grid of r = sqrt(eps/kT)."""
    r = np.linspace(1e-6, r_max, points)
    x = r * r
    diff = x**(1 - s) / 3
    fric = b * x**(1 + s)
    total = fric + force**2 * diff
    slope = fric / total
    f = np.exp(-cumulative_trapezoid(2 * r * slope, r, initial=0))
    dr = np.full(points, r[1] - r[0])
    dr[[0, -1]] *= 0.5
    norm = np.sum(2 * r**2 * f * dr)
    f = f / norm
    p = 2 * r**2 * f * dr
    u = force * (0.5 - s / 3) * x**(-s)
    v = np.sum(p * u)
    q = cumulative_trapezoid((u - v) * 2 * r**2 * f, r, initial=0)
    lam = force * q / (r * total * f)
    d_t = np.sum(p * diff)
    d_l = np.sum(p * (diff * (1 - lam)**2 + fric * lam**2 / force**2))
    return dict(r=r, x=x, diff=diff, fric=fric, total=total, slope=slope,
                f=f, p=p, v=v, lam=lam, d_t=d_t, d_l=d_l, force=force)


def eigenvalue_transport(sol, wave=0.002, size=10):
    """Drift and D_L from the slowest mode exp(i k z) of the joint
    position-energy equation, expanded in powers of sqrt(energy)."""
    r, p, force = sol["r"], sol["p"], sol["force"]
    scale = np.sqrt(np.sum(p * sol["x"]))
    powers = np.arange(size)
    basis = (r[:, None] / scale)**powers
    deriv = np.zeros_like(basis)
    deriv[:, 1:] = powers[1:] * (r[:, None] / scale)**(powers[1:] - 1) / scale
    deriv /= 2 * r[:, None]
    tri = np.linalg.qr(np.sqrt(p)[:, None] * basis, mode="r")
    change = np.linalg.inv(tri)
    basis, deriv = basis @ change, deriv @ change
    h = sol["slope"][:, None]
    space_flux = 1j * wave * basis + force * (deriv - h * basis)
    loss_flux = deriv + (1 - h) * basis
    test_side = 1j * wave * basis - force * deriv
    matrix = test_side.T @ ((p * sol["diff"])[:, None] * space_flux)
    matrix = matrix - deriv.T @ ((p * sol["fric"])[:, None] * loss_flux)
    overlap = basis.T @ (p[:, None] * basis)
    values = eig(matrix, overlap, right=False)
    slow = values[np.argmin(abs(values))]
    return -slow.imag / wave, -slow.real / wave**2


def simulate(b_t, b_l, accel, count=6000, records=12, flights=500):
    """Particle simulation with inelastic acoustic phonons (full Bose
    factors) in an ellipsoidal valley; scaled momentum k has energy k.k."""
    rng = np.random.default_rng(12345)
    rate_cap = 20.0
    k = rng.standard_normal((3, count))
    pos_x, pos_y, clock = np.zeros(count), np.zeros(count), np.zeros(count)
    saved = []
    excess = total_rate = 0.0
    for block in range(records + 2):
        for _ in range(flights):
            dt = rng.standard_exponential(count) / rate_cap
            pos_x += k[0] * dt + 0.5 * accel * dt**2
            pos_y += k[1] * dt
            k[0] += accel * dt
            clock += dt
            n = rng.standard_normal((3, count))
            n /= np.sqrt((n * n).sum(axis=0))
            w = np.sqrt(b_t + (b_l - b_t) * n[2]**2)
            proj = 2 * (k * n).sum(axis=0)
            q_abs = np.maximum(w - proj, 1e-12)
            q_emi = np.maximum(-w - proj, 1e-12)
            r_abs = w * q_abs**2 / np.expm1(w * q_abs)
            r_emi = -w * q_emi**2 / np.expm1(-w * q_emi)
            r_sum = r_abs + r_emi
            draw = rate_cap * rng.random(count)
            absorbed = draw < r_abs
            emitted = (~absorbed) & (draw < r_sum)
            k += n * (q_abs * absorbed + q_emi * emitted)
            excess += np.maximum(r_sum - rate_cap, 0).sum()
            total_rate += r_sum.sum()
        if block >= 1:   # the first two blocks only let the start be forgotten
            saved.append((pos_x.copy(), pos_y.copy(), clock.copy(),
                          (k * k).sum(axis=0)))
    assert excess / total_rate < 1e-3
    xs, ys, ts, es = (np.array(a) for a in zip(*saved))
    v = (xs[-1] - xs[0]).sum() / (ts[-1] - ts[0]).sum()
    lead = xs - v * ts
    long_l = lead[4::4] - lead[:-4:4]
    long_t = ys[4::4] - ys[:-4:4]
    span = (ts[4::4] - ts[:-4:4]).mean()
    step = np.diff(lead, axis=0).ravel()
    before, after = es[:-1].ravel(), es[1:].ravel()
    return dict(v=v, d_l=long_l.var() / (2 * span),
                d_t=long_t.var() / (2 * span), samples=long_l.size,
                energy=es.mean(),
                lag=np.cov(before, step)[0, 1] / before.var(),
                heat=np.cov(after, step)[0, 1] / after.var())


def regression_slope(sol, local_slope):
    """Least-squares slope against energy of a function of given derivative."""
    func = cumulative_trapezoid(local_slope * 2 * sol["r"], sol["r"], initial=0)
    dev = sol["x"] - np.sum(sol["p"] * sol["x"])
    return np.sum(sol["p"] * dev * func) / np.sum(sol["p"] * dev**2)


# Rough typical inputs for strained silicon, two valleys normal to the plane
e, k_b = const.e, const.k
temp, field_vcm = 50.0, 60.0
m_t, m_l = 0.19 * const.m_e, 0.92 * const.m_e
sound = 9.0e3                     # m/s
mobility0 = 4.0                   # m^2/(V s)
kt = k_b * temp
tau0 = mobility0 * m_t / e * 3 * np.sqrt(np.pi) / 4
speed = np.sqrt(2 * kt / m_t)
length = speed * tau0
b_t, b_l = 2 * m_t * sound**2 / kt, 2 * m_l * sound**2 / kt
b = (2 * b_t + b_l) / 3
force = e * field_vcm * 100 * length / kt
alpha = force**2 / (3 * b)
d_unit = length**2 / tau0 * 1e4   # cm^2/s

main = kinetic_solution(0.5, b, force, 7.0)
closed = np.exp(-main["x"]) * (1 + main["x"] / alpha)**alpha
assert np.max(abs(main["f"] / main["f"][0] - closed)) < 1e-5
weak = kinetic_solution(0.5, b, 1e-3, 7.0)
weak_mobility = weak["v"] * speed / (1e-3 * kt / (e * length))
assert abs(weak_mobility / mobility0 - 1) < 1e-3

# Formula against eigenvalue: falling, constant and rising mobility
strong_alpha = 1e4
cases = [(0.5, alpha, 7.0), (0.25, alpha, 9.0), (0.0, alpha, 10.0),
         (-0.2, 0.3, 9.0), (0.5, strong_alpha, 30.0)]
case_rows = []
for s, a, r_max in cases:
    sol = kinetic_solution(s, b, np.sqrt(3 * b * a), r_max)
    v_eig, d_eig = eigenvalue_transport(sol)
    assert abs(v_eig / sol["v"] - 1) < 2e-3, (s, v_eig, sol["v"])
    assert abs(d_eig / sol["d_l"] - 1) < 3e-3, (s, d_eig, sol["d_l"])
    ratio = sol["d_l"] / sol["d_t"]
    if s > 0:
        assert d_eig < 0.99 * sol["d_t"]
        core = (sol["r"] > 0.3) & (sol["f"] > 1e-8 * sol["f"][0])
        limit = sol["force"]**2 * sol["diff"] / sol["total"]
        assert np.all(sol["lam"][core] > -1e-3)
        assert np.all(sol["lam"][core] < limit[core] + 1e-3)
    elif s == 0:
        assert abs(d_eig / sol["d_t"] - 1) < 3e-3
    else:
        assert d_eig > 1.005 * sol["d_t"]
    case_rows.append((s, a, ratio, d_eig / sol["d_t"]))

# Simulation: tolerance b_l is the neglected phonon-energy parameter
mc = simulate(b_t, b_l, force / 2)
ratio_main = main["d_l"] / main["d_t"]
ratio_mc = mc["d_l"] / mc["d_t"]
ratio_error = ratio_mc * np.sqrt(4 / mc["samples"])
assert abs(mc["v"] / main["v"] - 1) < b_l
assert abs(mc["d_t"] / main["d_t"] - 1) < b_l
assert abs(ratio_mc - ratio_main) < 0.1
assert ratio_mc + 5 * ratio_error < 1
lag = regression_slope(main, -main["lam"] / force)
heat = regression_slope(main, 2 * force * main["diff"] / main["total"]
                        - main["lam"] / force)
assert lag < 0 < heat
assert abs(mc["lag"] / lag - 1) < 0.25      # b_l plus sampling noise
assert abs(mc["heat"] / heat - 1) < 0.25

# Worked numbers
p, x, lam = main["p"], main["x"], main["lam"]
mev = kt / e * 1e3
mean_x = np.sum(p * x)
v_si = main["v"] * speed
payback = np.interp(mean_x, x, lam)
cross = -2 * np.sum(p * main["diff"] * lam) * d_unit
noise = np.sum(p * main["total"] * lam**2) / force**2 * d_unit
assert abs((main["d_t"] - main["d_l"]) * d_unit + cross + noise) < 1e-6 * d_unit
slope_unit = length * 1e9 / mev

# Sizes of some neglected effects, with rough inputs. Low-energy intervalley phonons
# are left out here, though they can take a large share of the field power.
# The optical loss is an overestimate: its energy tail is not depleted by emission.
optical_mev, optical_time, split_mev = 60.0, 1e-12, 150.0
density, eps_r, nonpar = 1e18, 11.7, 0.5    # m^-3, relative, 1/eV
power = e * field_vcm * 100 * v_si
tail = np.sum(p[x > optical_mev / mev])
side = np.sum(p[x > split_mev / mev])
optical_power = tail * optical_mev * 1e-3 * e / optical_time
m_dos = (m_t**2 * m_l)**(1 / 3)
n_band = 4 * (2 * np.pi * m_dos * kt / const.h**2)**1.5
coulomb = e**2 / (4 * np.pi * const.epsilon_0 * eps_r)
twice_energy = 2 * mean_x * kt
debye = np.sqrt(eps_r * const.epsilon_0 * kt / (density * e**2))
log_c = np.log(debye * twice_energy / coulomb)
rate_c = (4 * np.pi * density * coulomb**2 * log_c
          / (np.sqrt(m_dos) * twice_energy**1.5))
rate_energy = power / ((mean_x - 1.5) * kt)

print(f"temperature {temp:.0f} K, kT {mev:.3f} meV, field {field_vcm:.0f} V/cm")
print(f"masses m_t {m_t/const.m_e:.2f}, m_l {m_l/const.m_e:.2f} m_e")
print(f"sound speed {sound*100:.1e} cm/s")
print(f"low-field mobility {mobility0*1e4:.0f} cm2/Vs")
print(f"tau0 {tau0*1e12:.2f} ps, length unit {length*1e9:.0f} nm")
print(f"heating parameter alpha {alpha:.3f}")
print(f"phonon-energy parameter 2 m s^2/kT: mean {b:.3f}, m_l {b_l:.3f}")
print(f"mean energy {mean_x*mev:.2f} meV (equilibrium {1.5*mev:.2f} meV)")
print(f"drift velocity {v_si*100:.3e} cm/s")
print(f"mobility at this field {v_si/field_vcm*100:.0f} cm2/Vs")
print(f"D_T {main['d_t']*d_unit:.1f} cm2/s = {main['d_t']*d_unit*1e-4:.5f} m2/s")
print(f"D_L {main['d_l']*d_unit:.1f} cm2/s = {main['d_l']*d_unit*1e-4:.5f} m2/s")
print(f"D_L/D_T {ratio_main:.3f}")
print(f"feedback term -2<D lam> {cross:.1f} cm2/s")
print(f"energy-noise term <B lam^2>/F^2 {noise:.1f} cm2/s")
print(f"payback fraction at mean energy {payback:.3f}")
print(f"100 nm forward step: energy gain {field_vcm*100*100e-9*1e3:.2f} meV")
print(f"100 nm forward step: later loss {100*payback:.1f} nm")
print("field V/cm, drift cm/s, D_T cm2/s, D_L cm2/s, D_L/D_T:")
for field in (10.0, 20.0, 40.0, 60.0):
    row = kinetic_solution(0.5, b, force * field / field_vcm, 7.0)
    print(f"  {field:.0f}  {row['v']*speed*100:.3e}  {row['d_t']*d_unit:.1f}"
          f"  {row['d_l']*d_unit:.1f}  {row['d_l']/row['d_t']:.3f}")
print("exponent s (tau ~ eps^-s), alpha, D_L/D_T formula, eigenvalue:")
for s, a, r_formula, r_eigen in case_rows:
    print(f"  {s:+.2f}  {a:.3g}  {r_formula:.4f}  {r_eigen:.4f}")
print("simulation with inelastic phonons:")
print(f"  drift {mc['v']*speed*100:.3e} cm/s, mean energy {mc['energy']*mev:.2f} meV")
print(f"  D_T {mc['d_t']*d_unit:.1f} cm2/s, D_L {mc['d_l']*d_unit:.1f} cm2/s")
print(f"  D_L/D_T {ratio_mc:.3f}, standard error {ratio_error:.3f}")
print("later displacement per starting energy, nm/meV:")
print(f"  theory {lag*slope_unit:.1f}, simulation {mc['lag']*slope_unit:.1f}")
print("past displacement per final energy, nm/meV:")
print(f"  theory {heat*slope_unit:.1f}, simulation {mc['heat']*slope_unit:.1f}")
print("some neglected effects (rough inputs, low-energy intervalley phonons left out):")
print(f"  optical phonon {optical_mev:.0f} meV, emission time {optical_time*1e12:.0f} ps")
print(f"  electrons above it without emission {tail:.1e}, overestimate of loss/field power {optical_power/power:.3f}")
print(f"  electrons above side valleys at {split_mev:.0f} meV {side:.1e}")
print(f"  density {density*1e-6:.0e} cm-3, density/band density {density/n_band:.1e}")
print(f"  Coulomb rate/energy relaxation rate {rate_c/rate_energy:.3f}")
print(f"  nonparabolicity {nonpar:.1f} 1/eV: mass change {2*nonpar*mean_x*mev*1e-3:.3f}")
print("no test failed")
```

Printed output:

```
temperature 50 K, kT 4.309 meV, field 60 V/cm
masses m_t 0.19, m_l 0.92 m_e
sound speed 9.0e+05 cm/s
low-field mobility 40000 cm2/Vs
tau0 5.74 ps, length unit 513 nm
heating parameter alpha 1.837
phonon-energy parameter 2 m s^2/kT: mean 0.093, m_l 0.197
mean energy 10.45 meV (equilibrium 6.46 meV)
drift velocity 1.768e+06 cm/s
mobility at this field 29464 cm2/Vs
D_T 223.0 cm2/s = 0.02230 m2/s
D_L 160.6 cm2/s = 0.01606 m2/s
D_L/D_T 0.720
feedback term -2<D lam> -80.6 cm2/s
energy-noise term <B lam^2>/F^2 18.2 cm2/s
payback fraction at mean energy 0.162
100 nm forward step: energy gain 0.60 meV
100 nm forward step: later loss 16.2 nm
field V/cm, drift cm/s, D_T cm2/s, D_L cm2/s, D_L/D_T:
  10  3.898e+05  175.4  169.4  0.966
  20  7.387e+05  182.9  164.9  0.902
  40  1.311e+06  202.4  160.1  0.791
  60  1.768e+06  223.0  160.6  0.720
exponent s (tau ~ eps^-s), alpha, D_L/D_T formula, eigenvalue:
  +0.50  1.84  0.7202  0.7202
  +0.25  1.84  0.8051  0.8051
  +0.00  1.84  1.0000  0.9999
  -0.20  0.3  1.1513  1.1511
  +0.50  1e+04  0.4949  0.4949
simulation with inelastic phonons:
  drift 1.784e+06 cm/s, mean energy 10.75 meV
  D_T 217.0 cm2/s, D_L 161.0 cm2/s
  D_L/D_T 0.742, standard error 0.011
later displacement per starting energy, nm/meV:
  theory -25.3, simulation -24.4
past displacement per final energy, nm/meV:
  theory 105.1, simulation 108.0
some neglected effects (rough inputs, low-energy intervalley phonons left out):
  optical phonon 60 meV, emission time 1 ps
  electrons above it without emission 6.9e-05, overestimate of loss/field power 0.039
  electrons above side valleys at 150 meV 4.0e-13
  density 1e+12 cm-3, density/band density 1.6e-06
  Coulomb rate/energy relaxation rate 0.010
  nonparabolicity 0.5 1/eV: mass change 0.010
no test failed
```
